Tensor Subpixel Smoothing for a Full-Vector Waveguide Mode Solver

**Result**

On a staggered square grid of pitch h, let e_x be the average of E_x along its grid edge and d_x the average of D_x/ε0 across the associated face. At a dielectric interface with unit normal (n_x, n_y), use

d_x = [(n_x² + n_y² r q) e_x + n_x n_y (1 − r p) ē_y] / (n_x² p + n_y² q)     (1)

Here p is the mean of 1/ε on the edge of e_x, q is the mean of 1/ε over the four neighbouring E_y edges, r is the mean of ε on the face of d_x, and ē_y is the mean of the four neighbouring e_y. The rule for d_y follows by exchanging x and y. For a smooth interface at any angle to the grid, the effective index of an isolated guided mode then has an error O(h²), under the stability assumption stated with the error estimate.

The condition on where the averages are taken matters. If all of them are taken over one common box, (1) becomes the familiar smoothed tensor. That tensor leaves a local error at oblique interfaces that does not shrink with h, so the argument below does not guarantee second order for it. In the example it nevertheless gives the smaller errors.

**Mode equations**

The guide is uniform along z, lossless and non-magnetic, with isotropic media. Fields vary as exp(iβz − iωt). Put k0 = ω√(μ0ε0), n = β/k0, g = √(μ0/ε0) H and d = D/ε0, and measure lengths in units of 1/k0. Maxwell's equations ∇×E = iωμ0H and ∇×H = −iωD become ∇×E = ig and ∇×g = −id. With ∂z → in, their components are

∂yEz − inEy = ig_x,  inEx − ∂xEz = ig_y,  ∂xEy − ∂yEx = ig_z
∂yg_z − ing_y = −id_x,  ing_x − ∂xg_z = −id_y,  ∂xg_y − ∂yg_x = −iε_zEz

Define u = (g_y, −g_x). The last equation reads ∇·u = −iε_zEz, so Ez = i ε_z⁻¹ ∇·u. Dividing the first two by i gives nEx = g_y − i∂xEz and nEy = −g_x − i∂yEz. Since −i·i = 1,

nE_t = u + ∇(ε_z⁻¹ ∇·u)     (2)

Write c = ∂xEy − ∂yEx, so that g_z = −ic. The fourth and fifth equations give nu_x = d_x − i∂yg_z = d_x − ∂yc and nu_y = d_y + i∂xg_z = d_y + ∂xc. Together,

nu = d_t − (∂yc, −∂xc)     (3)

**Grid and matrix**

Ez sits at nodes, E_x and E_y on the edges between nodes, and g_z at cell centres. Let C be the difference matrix for c, and Div the one that takes u to the nodes. Transposing a centred difference reverses its sign, with the wall conditions included. Therefore Cᵀ represents (∂y, −∂x), and −Divᵀ represents the gradient. With ε_t the matrix of rule (1),

ne = Au,  A = I − Divᵀ ε_z⁻¹ Div
nu = Be,  B = ε_t − CᵀC     (4)

Hence n²e = ABe. The discrete curl of a gradient vanishes, C Divᵀ = 0, and so does its transpose Div Cᵀ. The product Divᵀ ε_z⁻¹ Div CᵀC therefore drops out:

n²e = [ε_t − CᵀC − Divᵀ ε_z⁻¹ Div ε_t] e     (5)

This is a sparse, real, ordinary eigenproblem at fixed frequency. The entry ε_z is the area average of ε around each node. An arithmetic mean is right there because Ez is tangential to every interface of a z-uniform guide, and hence continuous.

**Derivation of the tensor**

Across an interface the normal component D_n (divided by ε0) and the tangential component E_t are continuous. Within a few cells of a smooth interface both are constant up to O(h). With tangent (−n_y, n_x), the pointwise fields are

Ex = n_x D_n/ε − n_y E_t,  Ey = n_y D_n/ε + n_x E_t
d_x = n_x D_n − n_y ε E_t

Average each over the place where its unknown lives:

e_x = n_x p D_n − n_y E_t
ē_y = n_y q D_n + n_x E_t
d_x = n_x D_n − n_y r E_t     (6)

The determinant of the first two equations is Δ = n_x²p + n_y²q. Solving them,

D_n = (n_x e_x + n_y ē_y)/Δ
E_t = (n_x p ē_y − n_y q e_x)/Δ

In d_x the coefficient of e_x is (n_x² + n_y² r q)/Δ, and that of ē_y is (n_x n_y − n_x n_y r p)/Δ. This is (1). Because n_x² + n_y² = 1, Δ is at least the smaller of p and q, so it cannot vanish for positive ε.

The limits show what the rule does.

- Normal along x: d_x = e_x/p, a harmonic mean along the edge.
- Normal along y: d_x = r e_x, an arithmetic mean across the face.
- Own edge and face in one medium: rp = 1, so the coupling vanishes. The diagonal is (n_x² + n_y²q/p)/Δ = 1/p = ε, even if neighbouring edges are cut.
- One common box, with p = q = P and r = S: d_x = (n_x²/P + n_y²S)e_x + n_x n_y(1/P − S)ē_y, the usual tensor.

To see the defect of the last choice, apply it to a flat interface with E_t = 0. The true averages are e_x = n_x p D_n and ē_y = n_y q D_n, so it returns

d_x = n_x D_n [(n_x²p + n_y²q)/P + n_y² S (p − q)]

The correct answer is n_x D_n. The bracket equals one if p = q = P, but an oblique line generally cuts the edges and the box in different proportions. Those proportions depend on the position within the cell and not on h, so refinement does not remove the error.

**Why the index converges as h²**

Sample the exact mode as follows: e on edges, d on faces, Ez at nodes, g_z at cell centres. Let v and w be the averages of u on edges and on faces. Integrating Maxwell's equations over edges, faces and cells gives, with no truncation error,

ne = v + i Divᵀ Ez,  nw = d − i Cᵀ g_z
Div w = −i⟨ε_zEz⟩,  Ce = i⟨g_z⟩

All errors therefore sit in the material relations. Call them τ:

d = ε_t e + τ_t,  v = w + τ_m
Ez = ε_z⁻¹⟨ε_zEz⟩ + τ_z,  g_z = ⟨g_z⟩ + τ_g

Substitution gives

ne = Aw + τ_m + i Divᵀτ_z
nw = Be + τ_t − i Cᵀτ_g     (7)

Let n_h be the computed index, with left vectors satisfying bᵀA = n_h aᵀ and aᵀB = n_h bᵀ. Multiply the first line of (7) by bᵀ and the second by aᵀ, then add:

(n − n_h)(bᵀe + aᵀw) = bᵀτ_m + i(Div b)ᵀτ_z + aᵀτ_t − i(Ca)ᵀτ_g     (8)

Multiply both sides by h², so that the sums approximate integrals. The stability assumption is that a, b, Div b and Ca stay bounded, and that h²(bᵀe + aᵀw) stays away from zero.

Away from the interface every τ is O(h²), because an average over a centred segment or cell differs from the central value at second order. Near the interface τ_t is O(h) by construction. The other three are O(h) as well, because Ez and g are continuous there, though their slopes may jump. A smooth interface touches O(1/h) cells, so its contribution is O(1/h)·h²·O(h) = O(h²). The bulk contribution is also O(h²).

An O(1) value of τ_t would give only the bound O(h). That is a bound and not a prediction, since the terms in (8) carry signs and can cancel.

**Pseudocode**

```
input: frequency, shape, eps1, eps2, pitch h, shift s near n²
for each E_x edge and each E_y edge:
    p = mean of 1/eps along the edge
    r = mean of eps across the edge (its face)
    normal = unit gradient of the distance function
for each E_x edge: q = mean of p on 4 neighbour E_y edges
for each E_y edge: q = mean of p on 4 neighbour E_x edges
fill eps_t from rule (1)
for each node: eps_z = area mean of eps
build C and Div with lengths in units of 1/k0
M = eps_t − CᵀC − Divᵀ eps_z⁻¹ Div eps_t
find the eigenvalue of M nearest s by shift-invert
return n = sqrt(eigenvalue)
```

Edges whose midpoints lie on a symmetry wall carry no unknown, but their p is still needed for q. The sign of the normal is irrelevant, since (1) is quadratic in it. For a general shape the fractions and the normal need only O(h) accuracy in the cells near the interface, the order already neglected in (6). Away from it the permittivity must be that of the local medium.

**Test on a known static field**

The material rule can be tested apart from the mode solver. Place a cylinder of radius R and permittivity ε1 in a medium ε2 under a unit uniform field along x. With K = (ε1 − ε2)/(ε1 + ε2), the potential is

inside: φ = −2ε2 x/(ε1 + ε2)
outside: φ = −x + K R² x/r²

Both give −x(1 − K) at r = R. The flux function ψ, with d = (∂yψ, −∂xψ), is 2ε1ε2 y/(ε1 + ε2) inside and ε2(y + K R² y/r²) outside. These agree at r = R because ε2(1 + K) = 2ε1ε2/(ε1 + ε2). Differences of φ give the edge averages and differences of ψ the face averages, without using the tensor.

For R = 200 nm and the permittivities of the example below, the pitch was reduced from 25 to 6.25 nm. The largest error in d (in units of the applied field) fell from 0.18 to 0.050 with the edge-and-face rule. With the common box it went from 0.79 to 1.42, and with a scalar arithmetic mean from 2.9 to 3.4. The area-weighted sum of absolute errors has fitted orders 1.97, 0.95 and 0.98 respectively. For this field, the results support the local order used for τ_t; the orders of the other three τ were not tested.

**Reference for a round guide**

Let ρ = k0R, u = ρ√(ε1 − n²) and w = ρ√(n² − ε2), where u and w are now numbers. Inside, take Ez = F J1(ur/R)cos θ/J1(u) and g_z = G J1(ur/R)sin θ/J1(u). Outside, replace J1(ur/R)/J1(u) by K1(wr/R)/K1(w). This makes Ez and g_z continuous. With T² = ε − n² and r in units of 1/k0, Maxwell's equations give the azimuthal fields

E_θ = (i/T²)[(n/r)∂θEz − ∂rg_z]
g_θ = (i/T²)[(n/r)∂θg_z + ε∂rEz]

At the interface T² is u²/ρ² inside and −w²/ρ² outside. Write X = J1′(u)/(uJ1(u)) and Y = K1′(w)/(wK1(w)). Continuity of E_θ and g_θ requires

G(X + Y) = −nF(1/u² + 1/w²)
F(ε1X + ε2Y) = −nG(1/u² + 1/w²)

Multiplying the two and cancelling FG,

(X + Y)(ε1X + ε2Y) = n²(1/u² + 1/w²)²     (9)

**Worked example**

A round core of radius 200 nm and index 3.48 lies in SiO2 of index 1.444, at 1550 nm. Then ε1 = 12.110 and ε2 = 2.085, and

k0R = 2π·200/1550 = 0.8107
V = 0.8107·√(12.110 − 2.085) = 2.567

The HE11 root of (9) is n = 2.43614, so β = 9.875 rad/µm.

One quarter of the section is computed. Ez ∝ cos θ vanishes on x = 0, an electric wall, and g_z ∝ sin θ vanishes on y = 0, a magnetic wall. The outer walls stand at 1000 nm. Moving them to 1300 nm at a fixed pitch of 25 nm changes n by −7×10⁻⁷, far below the grid errors.

Errors in n relative to the root of (9), in units of 10⁻³, are:

```
h (nm)   stair  scalar    box   edge
35.71    32.97   22.25   0.27   2.93
21.28    12.95   12.38   0.21   0.92
12.82     5.61    7.16   0.04   0.24
10.00    −3.20    4.57  −0.05   0.18
```

"Stair" uses point values of ε everywhere, including ε_z. The other three share the same area-averaged ε_z and differ only in the in-plane rule. Area fractions are computed by averaging exact chord lengths over 24 lines per box, a quadrature whose error does not shrink with h. With exact areas the box entries become 0.31, 0.21, 0.05 and −0.06, so their last digit is not converged; the edge entries move by 0.003 or less.

Over all six pitches the edge-and-face rule has fitted order 2.32, against 1.19 for the scalar mean. The excess over two is no evidence of a higher order. The ratio error/h² scatters between 1.45 and 2.50 (×10⁻⁶ nm⁻²), with the larger values on the coarser grids, and this tilts the fit. The cause of the scatter was not tested.

The fitted order of the staircase, 1.94, should not be read as second-order convergence. Its error changes sign three times over the six pitches, so a straight line through the logarithm of its magnitude has little meaning. Over the three finest grids its rms error is 5.5×10⁻³, against 3.7×10⁻⁴ for the edge-and-face rule.

The common-box tensor does better still here, with an rms error of 7×10⁻⁵ on those grids. Its fitted order is 1.90, but its error also changes sign at the finest pitch, so these data do not settle its asymptotic order. Small index errors alongside local errors that do not shrink point to cancellation in (8), which was not measured term by term. The edge-and-face rule offers a second-order estimate that does not rely on such cancellation; it does not promise the smallest error at a given pitch.

A straight-line fit in h² to its four finest results gives n = 2.43607. This is 7×10⁻⁵ below the reference, whereas the finest grid alone is 1.8×10⁻⁴ above it.

**Cost and stability**

With N cells per side the quarter section has N² + (N − 1)² unknowns, or 19,801 at N = 100. Assembly costs O(N²). Sparse factorization dominates at large N: with a nested-dissection ordering it takes O(N³) operations and O(N² log N) storage. Smoothing adds matrix entries only near the interface.

The matrix ε_t is not symmetric, because the coupling from e_y to d_x and its counterpart are built from different averages. Real eigenvalues are not guaranteed. Nor would a symmetric ε_t guarantee them, since the product AB of two indefinite symmetric matrices can have complex eigenvalues. Complex eigenvalues of a real matrix come in conjugate pairs, so a simple real one can leave the real axis only by meeting another. In every solution here the imaginary part of n² stayed below 10⁻⁷. A full round section has two degenerate polarizations, which the grid may split or turn into a complex pair; the symmetry walls avoid this. In a time-stepping code a complex ω² would give a growing solution, so the rule should not be carried over without a separate stability analysis.

Part of the stability assumption was tested. The peak adjoint electric field, na relative to the peak of b, is 0.617 at both 20 and 10 nm pitch. The bounds on Div b, Ca and the normalization remain assumptions.

**Failure modes**

At a sharp corner the normal is undefined and the field can be singular, so the O(h) local error is lost. It can also be lost if two interfaces with different normals cross one stencil, or if the radius of curvature is comparable with h. Parallel interfaces do less harm: D_n and E_t are continuous through all the layers, so (6) still holds up to O(h), provided p, q and r include every layer. For metals ε can be negative, and Δ may then vanish. A poor shift can return another mode, so the field pattern should be inspected.

**Relation to real devices**

The indices and wavelength are roughly those of silicon-photonic wires, but the core here is round. For comparison, take a strip of 450 nm by 220 nm, with corners. A circle of equal area has a radius of 177.5 nm. With the computed slope of 0.010 per nm of radius, the smaller area alone would lower n by about 0.2. The slope steepens between these two radii, and solving (9) at the smaller one gives a drop of about 0.27. Both figures ignore the change of shape, which is not a small correction. With the same indices the strip has n near 2.36 for E along its width and near 1.74 for E along its height, against 2.17 for the circle of equal area, so the round core does not predict the index of a strip.

For the round core, the slope dn/dn_core is 1.145. It is a derivative of the index, not a fraction of power, and need not lie below one. With a rough thermo-optic coefficient of 2×10⁻⁴ per K, warming the core by 10 K shifts n by 1.145·2×10⁻⁴·10 = 2.3×10⁻³. Material dispersion of roughly −8×10⁻⁵ per nm contributes −9×10⁻⁵ for 1 nm of wavelength. The waveguide part is much larger: at fixed indices n depends only on R/λ, so 1 nm of wavelength acts like −0.13 nm of radius and gives about −1.3×10⁻³. A Kerr coefficient of roughly 5×10⁻¹⁸ m²/W, with 10 mW treated as a uniform intensity over the core, gives roughly 5×10⁻⁷; the true mode profile is not uniform, so this is only an estimate of size. Loss and roughness scattering are outside the model.

The grid error at 10 nm pitch, 1.8×10⁻⁴, equals the effect of a radius error of about 0.02 nm. For this guide, then, an uncertainty of 1 nm in radius or of 10 K in temperature would outweigh the discretization error at this pitch. The full set of values is in the numerical output.

Calculated quantities

```
wavelength 1550 nm, frequency 193.41 THz
core radius 200 nm, indices: core 3.48, SiO2 1.444
V number 2.5670
HE11 index from characteristic equation 2.4361390
beta 9.87530 rad/um
largest entry of curl(grad) 0.0e+00
static cylinder: pitch from, to (nm): 25.00, 6.25
 scalar max D error 2.9245 -> 3.3785, summed-error order 0.98
 box    max D error 0.7880 -> 1.4217, summed-error order 0.95
 edge   max D error 0.1845 -> 0.0498, summed-error order 1.97
n_eff error (computed minus reference), by rule
 h (nm)     stair    scalar       box      edge
  35.71  0.032965  0.022245  0.000273  0.002929
  27.78  0.030118  0.015231  0.000590  0.001927
  21.28  0.012946  0.012380  0.000214  0.000916
  16.67 -0.006983  0.007910  0.000099  0.000563
  12.82  0.005606  0.007162  0.000042  0.000239
  10.00 -0.003197  0.004569 -0.000052  0.000180
fitted order: stair 1.94, scalar 1.19, box 1.90, edge 2.32
rms error, three finest: stair 0.00549, scalar 0.00670, box 0.00007, edge 0.00037
edge error/h^2 (1e-6/nm^2): 2.30 2.50 2.02 2.03 1.45 1.80
edge index at finest pitch 2.436319
edge index extrapolated in h^2 2.436071
extrapolated minus reference -6.78e-05
index change, wall moved 1000 to 1300 nm -7.0e-07
adjoint field peak ratio at h = 20, 10 nm: 0.617, 0.617
d n_eff / d n_core 1.1451
rough inputs: 2e-04 /K, -8e-05 /nm, 5e-18 m2/W
shift for 10 K 2.29e-03
shift for +1 nm radius 1.00e-02
material dispersion over 1 nm -9.16e-05
Kerr shift at 10 mW 4.56e-07
```
